# Guggenheim–Katayama law and the Macleod exponent: limits and scaling

**Premises.** One-component liquid–vapour interface; $\rho_l,\rho_v$ are molar densities, $\Delta\rho=\rho_l-\rho_v$, $\rho_c=1/V_c$, $t=1-T/T_c$ with $0<t\le 1$.

- Katayama: $\gamma=k'(T_c-T)\,\Delta\rho^{2/3}$
- Guggenheim: $\Delta\rho=\tfrac72\rho_c\,t^{1/3}$

Substitution gives

$$\gamma=\gamma_0t^{11/9},\qquad \gamma_0=\left(\tfrac72\right)^{2/3}\frac{k'T_c}{V_c^{2/3}} .$$

## Dimensional analysis

Write $k'=\kappa k_BN_A^{2/3}$; $\kappa$ is dimensionless. Take classical substances with pair potential $\varepsilon\varphi(r/\sigma)$ and a common $\varphi$. Then $\gamma\sigma^2/\varepsilon$ and $N_A\Delta\rho\,\sigma^3$ depend on $k_BT/\varepsilon$ alone, so $\kappa$ is common to the class, and so is

$$\frac{\gamma_0V_c^{2/3}}{T_c}=\left(\tfrac72\right)^{2/3}\kappa k_BN_A^{2/3}.$$

At fixed $t$, $\gamma\propto k'T_cV_c^{-2/3}$: pure powers, without crossover in $k'$, $T_c$ or $V_c$.

## Temperature

**Cold side**, $T\ll T_c$ (formal continuation of the premises):

$$\frac{\gamma}{\gamma_0}=1-\frac{11}{9}\frac{T}{T_c}+\frac{11}{81}\frac{T^2}{T_c^2}+\dots$$

Multiplied by $T_c$, this is also the large-$T_c$ regime at fixed $T,k',V_c$.

**Critical side**, $d=T_c-T\ll T$, at fixed $T,k',V_c$:

$$\gamma=\left(\tfrac72\right)^{2/3}\frac{k'T}{V_c^{2/3}}\left(\frac dT\right)^{11/9}\left(1-\frac{2d}{9T}+\dots\right).$$

**Crossover.** With the equimolar dividing surface, the surface entropy is $s=-d\gamma/dT$ and the surface energy is

$$u=\gamma+Ts=\tfrac19\gamma_0t^{2/9}(11-2t).$$

The parts $\gamma$ and $Ts$ are equal at $t=11/20$, i.e. $T=\tfrac{9}{20}T_c$. Above this temperature $Ts$ is the larger.

## Macleod exponent

Replace Guggenheim's density law by $\gamma=C\Delta\rho^{\,p}$ and keep Katayama's. Then $\Delta\rho^{\,p-2/3}=k'(T_c-T)/C$, so for $p>2/3$

$$\Delta\rho\propto t^\beta,\quad \beta=\frac{3}{3p-2};\qquad \gamma\propto t^\mu,\quad \mu=\frac{3p}{3p-2}=1+\frac{2\beta}{3}.$$

- $p=4$: $\mu=6/5$, $\beta=3/10$.
- $p=11/3$: $\mu=11/9$, $\beta=1/3$, the Guggenheim pair.
- $p\to\infty$: $\mu=1+\frac{2}{3p}+\frac{4}{9p^2}+\dots$, $\beta=\frac1p+\frac{2}{3p^2}+\dots$; $\gamma$ becomes linear in $t$.
- $p=\frac23+\epsilon$, $\epsilon\to0^+$: $\beta=1/\epsilon$, $\mu=1+\frac{2}{3\epsilon}$; both diverge.
- Crossover: the two terms of $\mu$ are equal at $p=4/3$.

Let the $p=4$ and Guggenheim laws share $k'$ and agree at $t_1$. Then

$$\frac{\gamma_{p=4}}{\gamma}=\left(\frac{t_1}{t}\right)^{1/45},$$

which reaches $1+\delta$ at $t_*=t_1(1+\delta)^{-45}$.

## Numbers: a model cryogenic liquid

Assumed parameters: $T_c=$ 125 K, $V_c=$ 90 cm³/mol, $\kappa=$ 1.95, lower end of the liquid range $T_1=$ 65 K. They give $\gamma_0=$ 27.5 mN/m and $\gamma_0V_c^{2/3}/T_c=$ 4.43 × 10⁻⁷ J K⁻¹ mol⁻²ᐟ³.

Matching the two laws at $T_1$:

| $T$ (K) | $t$ | $\gamma$ (mN/m) | $\gamma_{p=4}$ (mN/m) |
|---|---|---|---|
| 65 | 0.480 | 11.2 | 11.2 |
| 95 | 0.240 | 4.81 | 4.89 |
| 120 | 0.0400 | 0.539 | 0.569 |

The energy–entropy crossover lies at 56.2 K, below $T_1$: throughout the model's liquid range $Ts>\gamma$. For $\delta=$ 0.05 the laws separate at $T_*=$ 118.3 K; between $T_*$ and $T_c$ their relative difference exceeds $\delta$.